# Miller-Abrahams resistances and the percolation law for nearest-neighbour hopping

## What fails without the percolation law

Replace randomly placed donors by a cubic lattice of the same density $N$, and every hop has length $N^{-1/3}$. Since a hopping rate falls as $\exp(-2r/a)$ with distance, the resistivity then varies as $\exp[2/(N^{1/3}a)]$. For random donors the coefficient is 1.73, not 2. At $N^{1/3}a=0.0809$, the first case computed below, the difference is a factor $\exp(0.27/0.0809)\approx 28$. Averaging the conductances of pairs fails in the other direction, because it is dominated by close pairs that form no continuous path.

The result to be implemented is

$$\rho=\rho_3\,e^{E_3/kT},\qquad \rho_3=\rho_0\exp\!\left[\frac{\alpha}{N^{1/3}a}\right],\qquad \alpha\approx1.73 .\tag{1}$$

The exponential in (1) is the leading density dependence of $\rho_3$. The factor $\rho_0$ varies as a power of $N$, and $E_3$ also depends on $N$, so (1) is not the whole density dependence at fixed temperature.

The assumptions are: donors placed independently at random; isotropic hydrogenic orbitals $\phi\propto e^{-r/a}$; $N^{1/3}a$ well below the metallic limit, roughly 0.25; single-phonon hops; no double occupancy; and uncorrelated occupations of different donors. SI formulas are used, with $C=e^2/(4\pi\epsilon_0\kappa)$ for relative permittivity $\kappa$. Then $a=\hbar^2/(mC)$ for effective mass $m$, and the binding energy is $E_b=C/(2a)$.

## Transfer energy of a donor pair

Take one electron and two ionized donors a distance $r=Ra$ apart. In units of $a$ and $C/a$, the orbitals $\phi_1,\phi_2$ have energy $E_0$ on their own centres. Define

$$S=\langle\phi_1|\phi_2\rangle,\quad j=\langle\phi_1|1/r_2|\phi_1\rangle,\quad k=\langle\phi_1|1/r_2|\phi_2\rangle .$$

Then $H_{11}=E_0-j$ and $H_{12}=E_0S-k$. The even and odd combinations have energies $(H_{11}\pm H_{12})/(1\pm S)=E_0-(j\pm k)/(1\pm S)$. Half their splitting is

$$I=\frac12\left[\frac{j+k}{1+S}-\frac{j-k}{1-S}\right]=\frac{k-Sj}{1-S^2}.$$

Use $\lambda=(r_1+r_2)/R$ and $\mu=(r_1-r_2)/R$. The volume element, integrated over azimuth, is $2\pi(R/2)^3(\lambda^2-\mu^2)\,d\lambda\,d\mu$, and $\phi_1\phi_2=e^{-R\lambda}/\pi$. Since $1/r_2=2/[R(\lambda-\mu)]$, integration over $\mu$ from $-1$ to 1 gives

$$k=R^2\int_1^\infty\lambda e^{-R\lambda}d\lambda=(1+R)e^{-R},$$
$$S=\frac{R^3}{2}\int_1^\infty\left(\lambda^2-\tfrac13\right)e^{-R\lambda}d\lambda=\left(1+R+\tfrac{R^2}{3}\right)e^{-R}.$$

The charge cloud $\phi_1^2$ acts at distance $R$ as a point charge, up to terms of order $e^{-2R}$, so $j\simeq1/R$. Hence

$$I\simeq e^{-R}\left[1+R-\frac1R-1-\frac R3\right]=e^{-R}\left[\frac{2R}{3}-\frac1R\right].$$

At large distance, with units restored,

$$I(r)=\frac23\,\frac Ca\,\frac ra\,e^{-r/a}.\tag{2}$$

Two fixed orbitals do not give the right numerical factor. A converged diagonalization of the two-centre problem gives $I/(Re^{-R})=0.739$ at $R=8$ and 0.749 at $R=14$, against 0.651 and 0.662 from the two orbitals. The near constancy of the converged values supports the form $Re^{-R}$. Compared with the factor 2/3 in (2), the converged values raise $I^2$, and with it the hopping rate, by 23% to 26%.

## Phonon-assisted rate

Other charged impurities shift the donor levels. Let level 2 lie $\Delta>0$ above level 1. With off-diagonal energy $-I$ and $I\ll\Delta$, first-order perturbation theory gives

$$\psi_1=\phi_1+\frac I\Delta\phi_2,\qquad \psi_2=\phi_2-\frac I\Delta\phi_1 .$$

A longitudinal acoustic phonon couples through the deformation energy $D\,\nabla\!\cdot\mathbf u$. With site 1 at the origin and site 2 at $\mathbf r$, the matrix element of the wave is

$$\langle\psi_2|e^{i\mathbf q\cdot\mathbf x}|\psi_1\rangle\simeq\frac I\Delta F(q)\left(e^{i\mathbf q\cdot\mathbf r}-1\right),$$

where $F$ is the Fourier transform of $\phi^2$. With $p=qa$,

$$F=\frac4p\int_0^\infty u e^{-2u}\sin(pu)\,du=\frac{16}{(4+p^2)^2}=\left[1+\left(\frac{qa}{2}\right)^2\right]^{-2}.$$

The direct term $\langle\phi_2|e^{i\mathbf q\cdot\mathbf x}|\phi_1\rangle$ has been dropped. Its size is at most $S$, so its ratio to $I/\Delta$ is of order $(R^2/3)\Delta/[(2/3)(2E_b)R]=R\Delta/(4E_b)$. It carries the same factor $e^{-r/a}$ and cannot change the exponent.

For mass density $d$, sound speed $s$ and crystal volume $\Omega$, the squared displacement amplitude is $\hbar/(2d\Omega sq)$. The divergence multiplies it by $q^2$. The golden rule for absorption is therefore

$$\gamma_{12}=\frac{2\pi}{\hbar}\sum_{\mathbf q}\frac{D^2\hbar q}{2ds\Omega}\,n(\Delta)\,\frac{I^2F^2}{\Delta^2}\left|e^{i\mathbf q\cdot\mathbf r}-1\right|^2\delta(\hbar sq-\Delta),$$

with $n(\Delta)=1/(e^{\Delta/kT}-1)$. The sum becomes $\Omega(2\pi)^{-3}\int q^2dq\,d\omega$, with $\omega$ the solid angle. The angular integral of $|e^{i\mathbf q\cdot\mathbf r}-1|^2=2-2\cos(\mathbf q\cdot\mathbf r)$ is $8\pi[1-\sin(qr)/(qr)]$, and the delta function contributes $1/(\hbar s)$ at $q=\Delta/(\hbar s)$. The constants combine as

$$\frac{2\pi}{\hbar}\,\frac{\hbar}{2ds}\,\frac{8\pi}{8\pi^3\hbar s}=\frac{1}{\pi\hbar ds^2}.$$

The remaining factor $q^3/\Delta^2$ equals $\Delta/(\hbar s)^3$, so

$$\gamma_{12}=\frac{D^2\Delta I^2F^2}{\pi d s^5\hbar^4}\left[1-\frac{\sin qr}{qr}\right]n(\Delta).\tag{3}$$

For the lower-density GaAs case below, with $r=109.0$ nm and $\Delta=kT=0.2585$ meV, (3) gives $2.0633\times10^5\ \mathrm{s^{-1}}$. Direct evaluation with numerical eigenvectors, form factor and angular integral gives $2.0629\times10^5\ \mathrm{s^{-1}}$.

The downward rate has $n+1$ in place of $n$. Since $(n+1)/n=e^{\Delta/kT}$, the two rates obey detailed balance.

## From rates to resistances

Let $f_i$ be the occupation of donor $i$ and $\mu_i$ its local electrochemical potential. A singly occupied level with two spin states obeys $f_i/(1-f_i)=2e^{-(E_i-\mu_i)/kT}$. Detailed balance reads $\gamma_{ij}/\gamma_{ji}=e^{-(E_j-E_i)/kT}$, where the levels include any shift by the applied field. The spin factors and the level energies cancel in the ratio of opposite flows:

$$\frac{f_i(1-f_j)\gamma_{ij}}{f_j(1-f_i)\gamma_{ji}}=e^{(\mu_i-\mu_j)/kT}.$$

For $|\mu_i-\mu_j|\ll kT$ the net particle flow is $\Gamma_{ij}(\mu_i-\mu_j)/kT$, where $\Gamma_{ij}=f_i(1-f_j)\gamma_{ij}$ is the flow in one direction at equilibrium. The current is $e$ times this flow, and the voltage is $(\mu_i-\mu_j)/e$. Their ratio is the Miller-Abrahams resistance,

$$R_{ij}=\frac{kT}{e^2\Gamma_{ij}}.\tag{4}$$

This was tested on six coupled sites without spin, with levels from $-1.9kT$ to $1.6kT$ and $10^{-3}kT$ between the end sites. The current from the nonlinear rate equations was 0.9999 times that of the resistor network.

Now measure energies from the equilibrium potential in units of $kT$: $e_i=(E_i-\mu)/kT$. For $e_j>e_i$, and apart from constants due to spin,

$$\Gamma_{ij}\propto\frac{1}{(1+e^{e_i})(1+e^{-e_j})(e^{e_j-e_i}-1)}.$$

When $|e_i|$, $|e_j|$ and $e_j-e_i$ are all large, minus its logarithm is $\max(e_i,0)+\max(-e_j,0)+e_j-e_i$. With $\max(z,0)=(z+|z|)/2$ this becomes $(|e_i|+|e_j|+e_j-e_i)/2$. The flows balance at equilibrium, so the result is symmetric in $i$ and $j$:

$$R_{ij}=R_0\exp\!\left[\frac{2r_{ij}}a+\frac{E_{ij}}{kT}\right],\quad E_{ij}=\tfrac12\big(|E_i-E_j|+|E_i-\mu|+|E_j-\mu|\big).\tag{5}$$

The factor 2 in the distance exponent comes from $I^2$. The prefactor $R_0$ varies as a power, chiefly $r^{-2}$. For the level pairs $(4,9)$, $(-4,6)$ and $(-9,-4)$, in units of $kT$ and in either order, the error of the energy exponent was at most 0.021.

## Percolation of overlapping spheres

Set the energies aside for the moment, so that a resistance depends on $\xi=2r/a$ alone. Join donors in order of increasing $r$. At a critical length $r_c$ an infinite cluster appears; write $\xi_c=2r_c/a$. Two bounds show why $\xi_c$ fixes the exponent.

- Delete all bonds with $\xi>\xi_c+\delta$, for fixed $\delta$ of order one. Deletion cannot lower the resistivity. The surviving infinite network has no resistance above $R_0e^{\xi_c+\delta}$.
- Short-circuit all bonds with $\xi<\xi_c-\delta$. This cannot raise the resistivity. The shorted clusters are finite, so current must still cross resistances of at least $R_0e^{\xi_c-\delta}$.

The mesh of the first network and the cluster size in the second are set by the relative distance from threshold, $\delta/\xi_c$. Near a percolation threshold they grow as powers of $\xi_c/\delta$. Thus $\ln\rho=\xi_c+O(\ln\xi_c)$: the exponential is fixed, and its prefactor is a power that this argument leaves open.

It remains to find $r_c$. Draw a sphere of radius $r_c/2$ about each donor; two donors are joined when their spheres overlap. The mean number of bonds per donor at threshold is

$$B_c=\frac{4\pi}{3}Nr_c^3 .$$

Measured in units of $N^{-1/3}$, random points have the same statistics at every density, so $B_c$ is a pure number. Solving for $r_c$,

$$\frac{2r_c}{a}=\frac{\alpha}{N^{1/3}a},\qquad \alpha=2\left(\frac{3B_c}{4\pi}\right)^{1/3}.\tag{6}$$

$B_c$ was found from clusters that wind round periodic cubes. The mean threshold was 2.889 with width 0.217 for 180 cubes of 1000 sites, and 2.796 with width 0.092 for 30 cubes of 8000 sites. Finite-size scaling makes the offset from $B_c$ shrink in proportion to the width, so

$$B_c=2.796-(2.889-2.796)\frac{0.092}{0.217-0.092}=2.728 .$$

The sampling error is 0.021, not counting the uncertainty of the widths. Equation (6) then gives $\alpha=1.734\pm0.004$, in agreement with 1.73. The sum of the sphere volumes per unit volume is $B_c/8=0.341$. A random point escapes every sphere with probability $e^{-0.341}$, so the spheres cover about 29% of space at threshold.

## Where the current is limited

Kirchhoff's equations were solved on seven random samples of 2000 sites, with conductances $e^{-2r/a}$. Bonds longer than $1.5N^{-1/3}$ were omitted, and those shorter than $0.4N^{-1/3}$ were given the conductance at that length. As $x=1/(N^{1/3}a)$ rose from 7.5 to 12, the mean of $\ln\rho$ in reduced units rose from 14.79 to 23.07. The slope is 1.840, about 6% above 1.73. A prefactor $x^p$ would add $p\ln(12/7.5)/4.5\approx0.10p$ to the slope, so the excess is of the size expected from a prefactor with a power of order one. Seven samples do not fix $p$ closely.

At $x=12$, bonds within 20% of $r_c$ were 23% of the bonds kept but released 92.5% of the heat. This has a practical use. For unit voltage the total conductance is $G=\sum_b g_bv_b^2$, with $v_b$ the voltage across bond $b$. It is stationary under changes of the internal potentials, so $\partial\ln G/\partial\ln g_b=g_bv_b^2/G$, which is the heat share of that bond. Slowly varying factors in $R_{ij}$ may therefore be evaluated at $r_c$.

## Site energies and the activation factor

With energies restored, the threshold of one finite sample is the smallest value, over all spanning paths, of the largest $\xi_{ij}=2r_{ij}/a+E_{ij}/kT$ on the path. Small energies shift it by the value of $E_{ij}/kT$ on the bottleneck bond. To first order, positions alone select that bond. If the energies are independent of position, the average shift is $\langle E_{ij}\rangle/kT$, and the resistivity acquires a separate factor $e^{E_3/kT}$ with $E_3=\langle E_{ij}\rangle$.

For levels spread uniformly over a width $W$ centred on $\mu$, $\langle|E_i-E_j|\rangle=W/3$ and $\langle|E_i-\mu|\rangle=W/4$. Hence $\langle E_{ij}\rangle=\frac12(W/3+W/4+W/4)=5W/12$. For $W=2kT$ the predicted shift is 0.833; simulation at $x=10$, in 80 cubes of 1000 sites, gave 0.813. This checks only the percolation step, with the exponent in (5) taken as given; (5) itself needs energies large compared with $kT$, while the first-order shift needs them small compared with $kT\xi_c$.

In a semiconductor the energies come from charged impurities and are correlated with position. That changes the average defining $E_3$, whose scale is the Coulomb energy at the mean spacing, $E_C=CN^{1/3}$. Taking $E_3=E_C$ as an estimate at fixed temperature,

$$\frac{\partial\ln\rho}{\partial\ln N^{1/3}}\simeq-\frac{\alpha}{N^{1/3}a}+\frac{E_C}{kT},$$

apart from the power-law prefactor. Activation opposes the distance law. The two terms cancel when $E_C/kT$ equals the distance exponent, but there the energies are no longer a small perturbation and (1) has already failed.

The low-temperature limit is different in kind. Suppose the density of levels near $\mu$ has a constant value $g$ per unit energy and volume. A bond with exponent at most $\xi$ needs levels within about $kT\xi$ of $\mu$ and a length up to about $a\xi/2$. Percolation requires the product of site density and length cubed to reach a constant, so $(gkT\xi)(a\xi)^3\sim1$ and $\xi\sim(gkTa^3)^{-1/4}$. This is variable-range hopping, with $\ln\rho\propto T^{-1/4}$. Coulomb interactions that deplete the levels near $\mu$ would alter the power.

## Lightly doped n-type GaAs at 3 K

The inputs are rough, and digits beyond the second carry no weight: $\kappa=12.9$, $m=0.067m_e$, $D=8$ eV, $s=5200$ m/s and $d=5320\ \mathrm{kg/m^3}$. They give $a=10.19$ nm, $E_b=5.48$ meV and $kT=0.2585$ meV. Temperature is held fixed in the comparison. Only the deformation coupling of (3) is included. GaAs is also piezoelectric, and at phonon energies near $kT$ that coupling is the stronger of the two here. It would raise the hopping rates several times and lower the absolute resistivities accordingly, but it leaves the distance exponent unchanged.

| Quantity | $5\times10^{14}\ \mathrm{cm^{-3}}$ | $2\times10^{15}\ \mathrm{cm^{-3}}$ |
|---|---:|---:|
| $N^{1/3}a$ | 0.0809 | 0.1284 |
| $r_c$ (nm) | 109.0 | 68.7 |
| $1.73/(N^{1/3}a)$ | 21.39 | 13.48 |
| $E_C/kT$ | 3.43 | 5.44 |
| $I(r_c)/kT$ | 0.0068 | 0.23 |
| rough $\rho$ (Ω cm) | $3\times10^7$ | $6\times10^4$ |

The distance law alone makes the purer sample more resistive by $e^{21.39-13.48}\approx2.7\times10^3$. Activation multiplies this ratio by $e^{3.43-5.44}\approx0.13$, leaving about 370.

The absolute estimate takes $\Delta=kT$ and $E_3=E_C$. For the lower density, (4) gives a critical conductance $(e^2/kT)\gamma e^{-3.43}\approx4.1\times10^{-12}$ S. The network at $x=12$ supplies the factor $e^{1.73\times12-23.07}\approx0.10$. Multiplying the product of these two numbers by $N^{1/3}=7.9\times10^4\ \mathrm{cm^{-1}}$ gives about $3\times10^{-8}$ S/cm, the inverse of the tabulated resistivity. The ratio of the two full estimates is about 500 rather than 370. The bracket in (3) is 0.89 at the lower density and 1.17 at the higher, which accounts for most of the difference; the other power-law factors nearly cancel in this example. The bracket oscillates with $qr$, so its value depends on the single phonon energy chosen. The form factor makes that choice matter more: $F^2$ is 0.58 at $\Delta=kT$, but at $\Delta=E_C$ it is 0.018 at the lower density and 0.0012 at the higher. If typical gaps were as large as $E_C$, the resistivity ratio would be roughly ten times smaller.

At $10^{17}\ \mathrm{cm^{-3}}$, $N^{1/3}a\approx0.47$ and the hopping model does not apply. The density dependence of the activation energy cannot be ignored here: on the estimate above it moves the resistivity ratio from about 2700 to about 370. Compensation by acceptors changes $E_3$ further, so the absolute values are orders of magnitude only.

The other limits can be sized from the same case:

- **Variable range.** $E_C/kT$ is 0.16 of the distance exponent at the lower density and 0.40 at the higher, where separating the activation factor is less secure.
- **Mixing.** Without the expansion in $I/\Delta$, the squared mixing $I^2/\Delta^2$ becomes $I^2/(\Delta^2+4I^2)$. At the higher density, with $\Delta=kT$, this lowers it by about 17%.
- **Band conduction.** When the band electrons are far fewer than the acceptors, and Coulomb shifts of the donor levels are ignored, their density is $n_b=\frac{N_c}{2}\,\frac{1-K}{K}\,e^{-E_b/kT}$, with $N_c=2(mkT/2\pi\hbar^2)^{3/2}$ and $K$ the ratio of acceptors to donors. For $K=0.1$ and mobility $10^4\ \mathrm{cm^2/Vs}$, the rough band resistivity is $5\times10^8$ Ω cm. That is about 6% of the estimated hopping conductivity at the lower density, but it understates the band channel. The formula places the Fermi level only $kT\ln[(1-K)/2K]=1.5kT$ above the isolated donor level. At low compensation the empty donors sit next to charged acceptors, which lifts the Fermi level to about $E_C=3.43kT$; this is the same shift that produces $E_3$. The band density is then larger by $e^{3.43}/4.5\approx7$, and band conduction reaches roughly 40% of the estimated hopping conductivity. The share scales with the assumed mobility, so at the lower density and 3 K band conduction cannot safely be neglected.
- **Field.** Linear response needs fields well below $kT/(er_c)$, which is 24 V/cm and 38 V/cm respectively. In n-type GaAs a stricter limit can come first: at a few V/cm the band electrons can gain enough energy to ionize neutral donors, and band conduction may then take over.

## Using the law

To extract $a$, first obtain $\rho_3$ at each density from the temperature dependence within the nearest-neighbour regime. Then plot $\ln\rho_3$ against $N^{-1/3}$; the leading slope is $\alpha/a$, provided the typical phonon energy changes little over the range of $N$. A 5% error in $a$ changes the exponent 21.39 by about 1.1, and the predicted resistivity by a factor of about 3.

For one ellipsoidal valley, with decay lengths $a_\perp,a_\perp,a_\parallel$, scale each coordinate by its decay length. Random points remain random, with density $Na_\perp^2a_\parallel$, so $a$ in (1) becomes $(a_\perp^2a_\parallel)^{1/3}$. The exponent is then the same for every current direction, though the prefactor need not be. Several valleys with different axes require a new percolation calculation.

The complete values are in the numerical output.

## Computed values

```
TRANSFER ENERGY / (r exp(-r)), atomic units
r=8: two orbitals 0.6511, converged 0.7386
r=14: two orbitals 0.6616, converged 0.7493
TESTS OF PAIR RESISTANCE
Hop rate, closed formula: 2.0633e+05 1/s
Hop rate, golden-rule quadrature: 2.0629e+05 1/s
Current, rate equations/resistors: 0.999885
Largest error of energy exponent: 0.021
PERCOLATION
Mean wrapping B, 1000 sites: 2.889, width 0.217
Mean wrapping B, 8000 sites: 2.796, width 0.092
Extrapolated B_c: 2.728, sampling error 0.021
alpha: 1.734, sampling error 0.004
Energy test: x = 10, level width 2 kT
Exponent shift: simulation 0.813, first order 0.833
RESISTOR NETWORK, 2000 sites, 7 samples
x=7.5: mean ln(resistivity) 14.79 (reduced units)
x=12.0: mean ln(resistivity) 23.07 (reduced units)
Slope of ln(resistivity) against x: 1.840
Heat share within 20% of r_c, x=12: 0.925
Number share of these bonds: 0.230
EXAMPLE: n-type GaAs, rough parameters
Permittivity 12.9, mass 0.067 m_e, T 3.0 K
Deformation potential 8.0 eV, sound 5200 m/s
Mass density 5320 kg/m3
Band mobility 10000 cm2/Vs, compensation 0.1
Orbital radius a: 10.19 nm
Binding energy: 5.48 meV; kT: 0.2585 meV
Density N = 5e+14 cm^-3
  N^(1/3) a: 0.0809; r_c: 109.0 nm
  Exponent 1.73/(N^(1/3) a): 21.39
  Coulomb scale: 0.886 meV = 3.43 kT
  Coulomb/distance exponent: 0.16
  Transfer energy/kT at r_c: 0.0068
  Rough hopping resistivity: 3.0e+07 ohm cm
  Field where e E r_c = kT: 24 V/cm
Density N = 2e+15 cm^-3
  N^(1/3) a: 0.1284; r_c: 68.7 nm
  Exponent 1.73/(N^(1/3) a): 13.48
  Coulomb scale: 1.406 meV = 5.44 kT
  Coulomb/distance exponent: 0.40
  Transfer energy/kT at r_c: 0.2255
  Rough hopping resistivity: 6.1e+04 ohm cm
  Field where e E r_c = kT: 38 V/cm
Rough band resistivity: 5.1e+08 ohm cm
Resistivity ratio (low/high N), law alone: 2742
Activation factor in that ratio: 0.134
Ratio of rough full estimates: 499
```
